**Retardation correction for a 0.1 nm orbital at 13.5 nm**

For a hydrogen-like 1s orbital exp(−r/a), the leading retardation correction to the angle-integrated cross section is (v/c)² = (ka)²·4t/(1+t)², with t = (pa)². Here k is the photon wavenumber, p the photoelectron momentum, v its speed and c the speed of light. The program projects the unexpanded light wave onto numerical Coulomb waves and asserts that the result agrees with this formula. It also asserts the radial integral ratios, the quadratic scaling with k, and the value of the factor at pa = 0.5, 1 and 2. The directional asymmetry is asserted to equal 4v/c and to be linear in k, and a separate momentum-space calculation checks the plane-wave case. The output gives a correction of 0.0345 percent, against a ceiling (ka)² of 0.217 percent. The first-order effect appears as a 7.4 percent directional coefficient, which cancels on integration over angle.

## Numerical check

```python
# Retardation correction to the angle-integrated photoabsorption of a 1s orbital.
# Result under test (atomic units): sigma/sigma_dipole - 1 = 4 k^2 p^2 / S^2
#   = (v/c)^2 = (k a)^2 * 4t/(1+t)^2, with t = (p a)^2, never above (k a)^2.
# a: orbital exp(-r/a); beta = 1/a: its charge; k: photon wavenumber;
# p: photoelectron momentum (equal to its speed v); S = p^2 + beta^2 = 2*omega.
# Light travels along z and is polarized along x; cosines are taken from z.
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import leggauss, Legendre
from scipy.special import loggamma
from scipy import constants as const

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
C_AU = 1.0 / const.fine_structure
L_VALUES = (1, 2, 3)
COS, COS_W = leggauss(40)


def slope(l, cosine):
    """Derivative of the Legendre polynomial P_l."""
    return Legendre.basis(l).deriv()(cosine)


def norm(l):
    """Integral over cosine of (sin(theta) P_l')^2."""
    return 2.0 * l * (l + 1) / (2 * l + 1)


def radial_waves(p, charge, a):
    """Quadrature grid and regular Coulomb waves for each l."""
    half = 16.0 * a
    x, w = leggauss(int(50 + 0.9 * p * half))
    r = half * (x + 1)
    eta = mp.mpf(-charge / p)
    waves = {l: np.array([float(mp.re(mp.coulombf(l, eta, mp.mpf(p * ri))))
                          for ri in r]) for l in L_VALUES}
    return r, half * w, waves


def amplitudes(table, a, k):
    """Partial-wave amplitudes of the unexpanded operator exp(ikz) p_x."""
    r, w, waves = table
    phase = np.exp(1j * k * np.outer(r, COS))
    result = {}
    for l in L_VALUES:
        angular = phase @ (COS_W * (1 - COS**2) * slope(l, COS))
        angular = angular / np.sqrt(norm(l))
        result[l] = np.sum(w * waves[l] * r * np.exp(-r / a) * angular)
    return result


def total(amps):
    return sum(abs(m)**2 for m in amps.values())


def correction(table, a, k):
    return total(amplitudes(table, a, k)) / total(amplitudes(table, a, 0.0)) - 1


def intensity(amps, p, charge, cosine):
    """Photoelectron distribution over the polar angle."""
    f = 0
    for l, m in amps.items():
        coulomb_phase = np.imag(loggamma(l + 1 - 1j * charge / p))
        f = f + ((-1j)**l * np.exp(1j * coulomb_phase) * m
                 * np.sqrt(1 - cosine**2) * slope(l, cosine) / np.sqrt(norm(l)))
    return abs(f)**2


def asymmetry(amps, p, charge):
    """Coefficient kappa in 1 + kappa*cos(theta), from cosines +0.5 and -0.5."""
    up = intensity(amps, p, charge, 0.5)
    down = intensity(amps, p, charge, -0.5)
    return 2 * (up - down) / (up + down)


# Inputs of the worked example
wavelength_nm, radius_nm = 13.5, 0.1
a = radius_nm / BOHR_NM
beta = 1 / a
k = 2 * np.pi * BOHR_NM / wavelength_nm
omega = k * C_AU
p = np.sqrt(2 * omega - beta**2)
S = p**2 + beta**2
scale = (k * a)**2

table = radial_waves(p, beta, a)
r, w, waves = table
decay = w * np.exp(-r / a)
D1 = np.sum(decay * r * waves[1])
D2 = np.sum(decay * r**2 * waves[2])
D3 = np.sum(decay * r**3 * waves[1])
assert np.isclose(D2 / D1, 2 * np.sqrt(4 * p**2 + beta**2) / S, rtol=1e-7)
assert np.isclose(D3 / D1, 4 * (beta**2 - p**2) / S**2, rtol=1e-6)
square_term = k**2 / 5 * (D2 / D1)**2
cross_term = -k**2 / 5 * D3 / D1

# Full operator against the second-order result; the tolerance covers order k^4
delta = correction(table, a, k)
assert np.isclose(delta, square_term + cross_term, rtol=3e-3)
assert np.isclose(delta, (p / C_AU)**2, rtol=3e-3)

# Directional effect is linear in k, integrated effect is quadratic
full, halved = amplitudes(table, a, k), amplitudes(table, a, k / 2)
kappa = asymmetry(full, p, beta)
assert np.isclose(kappa, 4 * p / C_AU, rtol=5e-3)
assert np.isclose(asymmetry(halved, p, beta) / kappa, 0.5, rtol=5e-3)
delta_half = correction(table, a, k / 2)
assert np.isclose(delta_half / delta, 0.25, rtol=3e-3)
c_forward = (COS + 1) / 2
forward = np.sum(COS_W * intensity(full, p, beta, c_forward))
backward = np.sum(COS_W * intensity(full, p, beta, -c_forward))
forward_fraction = forward / (forward + backward)
assert np.isclose(forward_fraction - 0.5, 3 * kappa / 16, rtol=5e-3)

# The ceiling (k a)^2 is reached at p a = 1 and not on either side
ceiling = {}
for pa in (0.5, 1.0, 2.0):
    p_case = pa / a
    k_case = (p_case**2 + beta**2) / (2 * C_AU)
    case = radial_waves(p_case, beta, a)
    ceiling[pa] = correction(case, a, k_case) / (k_case * a)**2
    assert np.isclose(ceiling[pa], 4 * pa**2 / (1 + pa**2)**2, rtol=2e-3)
assert ceiling[1.0] > max(ceiling[0.5], ceiling[2.0])


# Plane-wave final state: partial waves against the momentum-space density
def plane_correction(density, p_out):
    q2 = p_out**2 + k**2 - 2 * p_out * k * COS
    weight = COS_W * (1 - COS**2)
    return np.sum(weight * density(q2)) / np.sum(weight * density(p_out**2)) - 1


free = radial_waves(p, 0.0, a)
delta_free = correction(free, a, k)
density_s = lambda q2: (q2 + beta**2)**-4.0
assert np.isclose(delta_free, plane_correction(density_s, p), rtol=3e-3)
up = density_s(p**2 + k**2 - p * k)
down = density_s(p**2 + k**2 + p * k)
kappa_free = 2 * (up - down) / (up + down)
assert np.isclose(asymmetry(amplitudes(free, a, k), p, 0.0), kappa_free, rtol=5e-3)

# Same radius read as the rms radius of the orbital, sqrt(3)*a
a_rms = a / np.sqrt(3)
p_rms = np.sqrt(2 * omega - 1 / a_rms**2)
delta_rms = correction(radial_waves(p_rms, 1 / a_rms, a_rms), a_rms, k)
assert np.isclose(delta_rms, (p_rms / C_AU)**2, rtol=3e-3)

# Sizes of neglected effects
delta_ion = correction(radial_waves(p, 1.0, a), a, k)
beta_2p = 2 / a  # r*exp(-beta_2p*r) has its most probable radius at a
p_2p = np.sqrt(2 * omega - beta_2p**2)
delta_2p = plane_correction(lambda q2: q2 / (q2 + beta_2p**2)**6, p_2p)
kinematic = p**2 / (4 * C_AU**2)
spin_term = (omega / (2 * C_AU**2))**2

# Resist film with rough typical values
thickness_nm, absorption_per_um, dose_mj_cm2, side_nm = 40.0, 5.0, 30.0, 10.0
depth = absorption_per_um * thickness_nm * 1e-3
absorbed = 1 - np.exp(-depth)
absorbed_change = np.exp(-depth) - np.exp(-depth * (1 + delta))
photon_joule = const.h * const.c / (wavelength_nm * 1e-9)
photons_nm2 = dose_mj_cm2 * 1e-3 / photon_joule / 1e14
absorbed_photons = photons_nm2 * side_nm**2 * absorbed


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Wavelength", wavelength_nm, 1, "nm")
show("Orbital radius a (most probable)", radius_nm, 3, "nm")
show("Orbital radius a", a, 4, "bohr")
show("Orbital charge beta", beta, 4, "a.u.")
show("Photon energy", omega * HARTREE_EV, 2, "eV")
show("Photon energy omega", omega, 4, "hartree")
show("Binding energy", beta**2 / 2 * HARTREE_EV, 2, "eV")
show("Photoelectron energy", p**2 / 2 * HARTREE_EV, 2, "eV")
show("Photon wavenumber k", k, 5, "1/bohr")
show("Photoelectron momentum p", p, 4, "a.u.")
show("Speed of light c", C_AU, 3, "a.u.")
show("v/c", p / C_AU, 5)
show("k a", k * a, 5)
show("Scale and ceiling (k a)^2", 100 * scale, 4, "percent")
show("p a", p * a, 3)
show("Radial ratio D2/D1", D2 / D1, 4, "bohr")
show("Radial ratio D3/D1", D3 / D1, 4, "bohr^2")
show("Square of l=2 amplitude", 100 * square_term, 4, "percent")
show("Second-order interference, l=1", 100 * cross_term, 4, "percent")
show("Sum of the two terms", 100 * (square_term + cross_term), 4, "percent")
show("Correction, unexpanded operator", 100 * delta, 4, "percent")
show("(v/c)^2", 100 * (p / C_AU)**2, 4, "percent")
show("Correction divided by (k a)^2", delta / scale, 4)
show("Correction with k halved", 100 * delta_half, 4, "percent")
show("Directional coefficient kappa", 100 * kappa, 2, "percent")
show("4 v/c", 400 * p / C_AU, 2, "percent")
show("Electrons in forward hemisphere", 100 * forward_fraction, 2, "percent")
for pa, ratio in ceiling.items():
    show(f"Correction/(k a)^2 at p a = {pa}", ratio, 4)
show("rms reading: a", a_rms * BOHR_NM, 4, "nm")
show("rms reading: binding energy", HARTREE_EV / (2 * a_rms**2), 2, "eV")
show("rms reading: correction", 100 * delta_rms, 4, "percent")
show("Correction, final charge 0", 100 * delta_free, 4, "percent")
show("Correction, final charge 1", 100 * delta_ion, 4, "percent")
show("2p model: binding energy", beta_2p**2 / 2 * HARTREE_EV, 2, "eV")
show("2p model, plane wave: correction", 100 * delta_2p, 4, "percent")
show("Relativistic shift of p^2", 100 * kinematic, 4, "percent")
print(f"Spin-magnetic term, relative size: {100 * spin_term:.1e} percent")
show("Film thickness (rough)", thickness_nm, 0, "nm")
show("Film absorption (rough)", absorption_per_um, 1, "1/um")
show("Dose (rough)", dose_mj_cm2, 0, "mJ/cm2")
show("Absorbed fraction", 100 * absorbed, 2, "percent")
show("Change of absorbed fraction", 100 * absorbed_change, 4, "percentage points")
show("Incident photons", photons_nm2, 1, "per nm2")
show("Side of counting square", side_nm, 0, "nm")
show("Photons absorbed in square", absorbed_photons, 0)
show("Relative shot noise in square", 100 / np.sqrt(absorbed_photons), 1, "percent")
print("verified")
```

Running it gives:

```
Wavelength: 13.5 nm
Orbital radius a (most probable): 0.100 nm
Orbital radius a: 1.8897 bohr
Orbital charge beta: 0.5292 a.u.
Photon energy: 91.84 eV
Photon energy omega: 3.3751 hartree
Binding energy: 3.81 eV
Photoelectron energy: 88.03 eV
Photon wavenumber k: 0.02463 1/bohr
Photoelectron momentum p: 2.5436 a.u.
Speed of light c: 137.036 a.u.
v/c: 0.01856
k a: 0.04654
Scale and ceiling (k a)^2: 0.2166 percent
p a: 4.807
Radial ratio D2/D1: 1.5154 bohr
Radial ratio D3/D1: -0.5434 bohr^2
Square of l=2 amplitude: 0.0279 percent
Second-order interference, l=1: 0.0066 percent
Sum of the two terms: 0.0345 percent
Correction, unexpanded operator: 0.0345 percent
(v/c)^2: 0.0345 percent
Correction divided by (k a)^2: 0.1591
Correction with k halved: 0.0086 percent
Directional coefficient kappa: 7.42 percent
4 v/c: 7.42 percent
Electrons in forward hemisphere: 51.39 percent
Correction/(k a)^2 at p a = 0.5: 0.6400
Correction/(k a)^2 at p a = 1.0: 1.0000
Correction/(k a)^2 at p a = 2.0: 0.6400
rms reading: a: 0.0577 nm
rms reading: binding energy: 11.43 eV
rms reading: correction: 0.0315 percent
Correction, final charge 0: 0.0330 percent
Correction, final charge 1: 0.0358 percent
2p model: binding energy: 15.24 eV
2p model, plane wave: correction: 0.0396 percent
Relativistic shift of p^2: 0.0086 percent
Spin-magnetic term, relative size: 8.1e-07 percent
Film thickness (rough): 40 nm
Film absorption (rough): 5.0 1/um
Dose (rough): 30 mJ/cm2
Absorbed fraction: 18.13 percent
Change of absorbed fraction: 0.0056 percentage points
Incident photons: 20.4 per nm2
Side of counting square: 10 nm
Photons absorbed in square: 370
Relative shot noise in square: 5.2 percent
verified
```
